\section{A step without a jump in the ion stream}

A boron implant passes through a tungsten film and ends partly in the silicon below. At the W/Si interface the stream of moving ions is continuous, yet the concentration of stopped ions can jump. The jump follows from one count: how many ions fall below the stopping cut-off energy in each nanometre of depth. This tutorial derives the count for general stopping laws, then solves a two-layer model in closed form by following each ion to its resting place, and compares the two.

\subsection*{Conventions and premises}

Depth $x$ is measured from the top surface into the stack. Layer 1 (W) fills $0<x<d$ and layer 2 (Si) fills $x>d$. The kinetic energy of an ion is $E$. The following premises hold throughout.
\begin{itemize}
\item Every ion moves forward, towards larger $x$, and none is reflected.
\item Slowing is continuous. In layer $j$ an ion of energy $E$ loses the energy $S_j(E)>0$ per unit depth, so $dE/dx=-S_j(E)$, with $S_j$ a continuous function that does not change during the implant.
\item An ion counts as stopped at the depth where its energy reaches the cut-off $E_c$. Unless stated otherwise, $E_c$ is the same in both layers.
\item Stopped ions stay where they are, and the surface and the interface do not move.
\end{itemize}

The spectral fluence $\phi(E,x)$ is defined so that $\phi\,dE$ ions per unit area cross the plane at depth $x$ with energies between $E$ and $E+dE$, summed over the whole implant. Within each layer, and up to its boundary at the interface, $\phi$ is taken to be continuous in $E$ and $x$ near the cut-off. This is the meaning of a smooth spectrum here.

\section{The general statement}

Let $M(E,x)$ be the number of ions per unit area that cross depth $x$ with an energy above $E$:
\begin{equation}
M(E,x)=\int_E^{\infty}\phi(E',x)\,dE' .
\end{equation}
Follow these ions through a thin slice of thickness $h$. To first order in $h$, the ions that fall below $E$ are those that entered the slice with energies between $E$ and $E+S_j(E)h$. Their number per unit area is $\phi(E,x)S_j(E)h$. Division by $h$ and the limit $h\to0$ give
\begin{equation}
-\frac{\partial M}{\partial x}=S_j(E)\,\phi(E,x).
\label{eq:flow}
\end{equation}
At $E=E_c$ the left side is the number of ions per unit volume that stop at depth $x$. The stopped concentration is therefore
\begin{equation}
N(x)=S_j(E_c)\,\phi(E_c,x).
\label{eq:stopped}
\end{equation}

The interface is a plane without thickness. An ion loses no energy in crossing it, so the spectrum just above the interface equals the spectrum just below it. Denote the common value at the cut-off by $\phi(E_c,d)$, reached from energies above $E_c$. Equation~\eqref{eq:stopped}, applied on the two sides, gives $N_1=S_1(E_c)\phi(E_c,d)$ and $N_2=S_2(E_c)\phi(E_c,d)$. If $\phi(E_c,d)>0$, the fluence cancels:
\begin{equation}
\boxed{\;\frac{N_2}{N_1}=\frac{S_2(E_c)}{S_1(E_c)}\;}
\label{eq:step}
\end{equation}

The result has a direct reading. A thin slice of layer $j$ at the interface collects the ions in an energy window of width $S_jh$ just above the cut-off. Both slices draw on the same spectral density. The layer with the larger energy loss per unit depth has the wider window and collects more ions.

The stopping power in Eq.~\eqref{eq:step} is taken per unit depth. If all ions travel at one fixed angle $\theta$ to the depth axis in both layers, the loss per unit depth is the loss per unit path divided by $\cos\theta$. The cosine cancels, and the ratio of the losses per unit path gives the same step.

\section{The smallest model that tests the rule}

If both stopping powers were constant, their ratio would be the same at every energy, and the model could not show which energy matters. One energy-dependent term is enough to remove this ambiguity. The model takes
\begin{equation}
S_1(E)=a+bE,\qquad S_2(E)=s,
\label{eq:laws}
\end{equation}
with constants $a,b,s>0$. The entering ions have a flat spectrum: a dose $D$ is spread evenly over energies from $E_a$ to $E_b$, so that
\begin{equation}
\phi(E,0)=f=\frac{D}{E_b-E_a},\qquad E_a<E<E_b .
\end{equation}

The labels W and Si name the two layers of this model. The assumed parameters are $a=$ 0.2 keV/nm, $b=$ 0.05 nm$^{-1}$, $s=$ 0.1 keV/nm and the cut-off $E_c=$ 0.1 keV. The conditions of the exercise are a film thickness $d=$ 10 nm, a dose $D=$ 10 nm$^{-2}$, and an energy band from $E_a=$ 1 keV to $E_b=$ 5 keV. All numerical results below belong to the model with these parameters.

\subsection*{Ions that stop in the film}

An ion enters with energy $E_0$. In the film $dE/dx=-(a+bE)$, and the solution is
\begin{equation}
a+bE(x)=(a+bE_0)\,e^{-bx}.
\label{eq:slow}
\end{equation}
Setting $E(x)=E_c$ gives the entry energy of the ion that stops at depth $x$:
\begin{equation}
E_0(x)=\frac{(a+bE_c)e^{bx}-a}{b}.
\label{eq:entryW}
\end{equation}
This energy rises with depth, so each resting depth belongs to one entry energy. The $f\,dE_0$ ions of an energy interval come to rest in the interval $dx$, and the concentration in the film is
\begin{equation}
N_1(x)=f\frac{dE_0}{dx}=f\,(a+bE_c)\,e^{bx}.
\label{eq:NW}
\end{equation}
The profile starts where the slowest entering ion stops,
\begin{equation}
x_a=\frac1b\ln\frac{a+bE_a}{a+bE_c},
\end{equation}
which is 3.97 nm. Shallower parts of the film contain no stopped ions.

\subsection*{Ions that stop in the substrate}

An ion that comes to rest a distance $z=x-d$ below the interface must cross the interface with energy $E_c+sz$. Equation~\eqref{eq:slow}, taken at $x=d$, traces this energy back to the surface:
\begin{equation}
E_0=\frac{\left[a+b(E_c+sz)\right]e^{bd}-a}{b}.
\label{eq:entryS}
\end{equation}
The derivative with respect to $z$ is constant, and so is the concentration:
\begin{equation}
N_2=f\frac{dE_0}{dz}=f\,s\,e^{bd}.
\label{eq:NS}
\end{equation}
The fastest ion crosses the interface with energy
\begin{equation}
E_t=\frac{(a+bE_b)e^{-bd}-a}{b},
\end{equation}
here 1.46 keV. It stops at $x_b=d+(E_t-E_c)/s$, which is 23.6 nm, and the profile ends there.

\subsection*{Numbers}

The ion that stops at the interface itself enters with the energy $E_*=E_0(d)$ from Eq.~\eqref{eq:entryW}, which is 2.76 keV. This lies inside the entry band, so ions stop on both sides. The spectral density is $f=$ 2.50 nm$^{-2}$\,keV$^{-1}$, and the profile takes these values:

\begin{center}
\begin{tabular}{lcc}
Position & Depth (nm) & Concentration (nm$^{-3}$)\\ \hline
Start of the profile in W & 3.97 & 0.625\\
Interface, W side & 10 & 0.845\\
Interface, Si side & 10 & 0.412\\
End of the profile in Si & 23.6 & 0.412
\end{tabular}
\end{center}

The film retains $f(E_*-E_a)=$ 4.40 nm$^{-2}$ and the substrate receives $f(E_b-E_*)=$ 5.60 nm$^{-2}$. The two add up to $D$. The step in concentration moves no ions from one layer to the other; it is a difference in how densely successive energies come to rest.

\section{Comparison with the general statement}

Equations~\eqref{eq:NW} and~\eqref{eq:NS} came from the entry energies and resting places of individual ions. Their ratio at the interface is
\begin{equation}
\frac{N_2}{N_1(d)}=\frac{f\,s\,e^{bd}}{f\,(a+bE_c)\,e^{bd}}=\frac{s}{a+bE_c},
\label{eq:modelstep}
\end{equation}
which is $S_2(E_c)/S_1(E_c)$, as Eq.~\eqref{eq:step} requires. The tabulated concentrations give a ratio of 0.488, and the two stopping powers give 0.488.

The intermediate quantity agrees too. By Eq.~\eqref{eq:slow}, an energy interval $dE$ at depth $x$ in the film corresponds to an interval $e^{bx}dE$ at the surface. The spectral fluence in the film is therefore $fe^{bx}$ within the moving band. At the interface it is $fe^{bd}$. Multiplication by $S_1(E_c)$ or by $S_2(E_c)$ reproduces the two concentrations.

\subsection*{Which energy enters the ratio}

Because $S_1$ depends on energy, the model separates the cut-off from other choices of energy:

\begin{center}
\begin{tabular}{lcc}
Energy at which $S_2/S_1$ is taken & Value (keV) & Ratio\\ \hline
Cut-off $E_c$ & 0.1 & 0.488\\
Fastest ion at the interface, $E_t$ & 1.46 & 0.366\\
Entry energy $E_*$ & 2.76 & 0.296
\end{tabular}
\end{center}

The first row reproduces the step in the profile. Ions that enter with more than $E_*$ cross the interface; an ion that enters with exactly $E_*$ has slowed to $E_c$ when it gets there.

The cut-off itself has a modest and calculable influence. For $E_c\to0$ the ratio tends to $s/a=$ 0.500. Raising the cut-off from zero to $E_c$ divides this limit by $1+bE_c/a=$ 1.025.

\subsection*{What changes with film thickness}

Both concentrations at the interface contain the factor $fe^{bd}$, and their ratio contains neither $f$ nor $d$. For a film of 15 nm the concentrations become 1.08 nm$^{-3}$ on the W side and 0.529 nm$^{-3}$ on the Si side, with the same ratio as before.

Ions must stop on both sides for the ratio to exist. This requires $E_a<E_*<E_b$, or
\begin{equation}
\frac1b\ln\frac{a+bE_a}{a+bE_c}<d<\frac1b\ln\frac{a+bE_b}{a+bE_c}.
\end{equation}
For the chosen band the thickness must lie between 3.97 nm and 15.7 nm. In a thinner film no ion stops; from a thicker film no ion emerges.

\section{Reading the step from finite depth bins}

Suppose the stopped ions are counted in one bin of thickness $h$ on each side of the interface, with both bins inside the profile. Integration of Eq.~\eqref{eq:NW} from $d-h$ to $d$ gives the count per unit area in the film, and the substrate bin holds $N_2h$:
\begin{equation}
C_1=f e^{bd}(a+bE_c)\frac{1-e^{-bh}}{b},\qquad C_2=f e^{bd}s\,h .
\end{equation}
The ratio of the counts is
\begin{equation}
\frac{C_2}{C_1}=\frac{s}{a+bE_c}\,\frac{bh}{1-e^{-bh}} .
\label{eq:bins}
\end{equation}
The last factor tends to 1 as $h\to0$. For $h>0$ it exceeds 1, because $1-e^{-y}<y$ for every $y>0$. Bins of 2 nm give a count ratio of 0.513, compared with the local step of 0.488. Dividing the count ratio by the factor 1.051 recovers the local value. The difference comes from the slope of the film profile within its bin.

\section{Why the premises matter}

\subsection*{A common cut-off}

Keep $E_c$ in the film and give the substrate a different cut-off $E_c'$. There are two cases.

If $E_c'>E_c$, ions that arrive with energies between $E_c$ and $E_c'$ satisfy the stopping criterion of the substrate as soon as they enter it. They form a sheet at the interface with the areal density
\begin{equation}
\Delta=f e^{bd}(E_c'-E_c).
\end{equation}
For an assumed $E_c'=$ 0.15 keV the sheet holds 0.206 nm$^{-2}$. It comes from the change of criterion, and it adds to the finite concentrations on the two sides.

If $E_c'<E_c$, no ion arrives with an energy below $E_c$. The slowest arriving ions still travel a distance
\begin{equation}
g=\frac{E_c-E_c'}{s}
\end{equation}
before they stop, and the substrate profile begins with an empty gap. For an assumed $E_c'=$ 0.05 keV the gap is 0.500 nm wide. In this model, unequal cut-offs thus add a sheet or a gap at the interface.

\subsection*{A smooth spectrum}

Replace the flat entry spectrum by any function $f(E_0)$ that is continuous and positive at $E_*$. The maps in Eqs.~\eqref{eq:entryW} and~\eqref{eq:entryS} are unchanged, and both give $E_0=E_*$ at the interface. Hence
\begin{equation}
N_1(d)=f(E_*)(a+bE_c)e^{bd},\qquad N_2(d)=f(E_*)\,s\,e^{bd}.
\end{equation}
The value $f(E_*)$ cancels, and the step is the same as for the flat spectrum.

A jump of the spectrum at $E_*$ breaks this cancellation. Let the flat band start at $E_a=E_*$, with the dose and $E_b$ unchanged. No ion then stops inside the film, so the concentration on the W side is zero. On the Si side it is $sDe^{bd}/(E_b-E_*)=$ 0.736 nm$^{-3}$. The two sides now sample the spectrum on opposite sides of its jump.

\section{Two exercises}

\paragraph{Exercise 1.} Let the substrate stopping power also depend on energy, $S_2(E)=p+qE$, with assumed values $p=$ 0.08 keV/nm and $q=$ 0.04 nm$^{-1}$. Find the substrate profile and the step.

\paragraph{Solution.} An ion that stops at distance $z$ below the interface crosses it with an energy $E_i$ that obeys $p+qE_i=(p+qE_c)e^{qz}$. Tracing this energy back through the film multiplies $dE_i/dz$ by $e^{bd}$, so
\begin{equation}
N_2(z)=f e^{bd}(p+qE_c)\,e^{qz}.
\end{equation}
At $z=0$ the step is $(p+qE_c)/(a+bE_c)=$ 0.410. The substrate profile now rises with depth, while the step is still set by the two stopping powers at the cut-off.

\paragraph{Exercise 2.} In the original model the concentration on the W side of the interface is known to be $N_1$. Which entry spectral density $f$ produced it, and what is the concentration on the Si side?

\paragraph{Solution.} Equation~\eqref{eq:NW} gives $f=N_1e^{-bd}/(a+bE_c)$, which requires the film thickness. The Si side follows from $N_2=N_1s/(a+bE_c)$ without the thickness. With $N_1=$ 0.845 nm$^{-3}$ the results are $f=$ 2.50 nm$^{-2}$\,keV$^{-1}$ and $N_2=$ 0.412 nm$^{-3}$, in agreement with the direct count.